# Largest bundle formed by hierarchical clustering of resist lines

## Problem

A row of identical tall resist lines stands on a rigid wafer. Water left between the lines draws them together. Single lines join in pairs, neighbouring pairs join in fours, and so on, equal bundles merging at each stage. Joined lines can slide along each other.

(a) Resolve the deflections of a bundle into one independent function per merge.
(b) Find the bending energy of one merge.
(c) Add the surface energy and find the length $L_N$ that a bundle of $N$ lines needs.
(d) Show that the solution is free of overlap between lines.
(e) Find the largest bundle for lines of height $L$.
(f) Find when a merge also lowers the energy.
(g) Evaluate the results for a model row of lines in water.

## Premises and conventions

1. Each line is an elastic plate of thickness $t$ and height $L$, clamped upright at its base. The free gap between neighbours at the base is $d$. All energies are per unit length along the lines.
2. The height above the base is $y$. Plates are numbered $i=1,2,\dots$ from left to right, and $W_i(y)$ is the deflection of plate $i$, positive to the right. Slopes are small, so one plate has the bending energy
$$\frac B2\int_0^L (W_i'')^2\,dy,\qquad B=\frac{E't^3}{12},$$
where $E'$ is the plane-strain modulus.
3. Joined faces are held together by a water film whose thickness and free edges are neglected. The film carries no shear. Each plate therefore bends about its own midplane, and the bending energies of the plates add.
4. Faces that are not joined are dry. The surface tension is $\gamma$ and the contact angle $\theta$ is below 90°. Gravity and direct adhesion between solids are left out.
5. A bundle has $N=2^k$ neighbouring plates, with $k\ge1$. It arises from pairwise merges of equal bundles. In a merge of two bundles of $n$ plates each, all $2n$ plates are in contact from a merge height $\ell$ up to the tips.
6. A bundle counts as joined if it is in equilibrium with a contact of positive length, $\ell<L$.

By premise 5, a merge inside a larger bundle has a merge height no greater than that of the larger bundle. Part (c) confirms that the solution obeys this order.

## (a) One function per merge

Label the merges in the bundle by $a$, and let $n_a$ be the number of plates in each of the two halves that merge $a$ brings together. Define

$$\varepsilon_{ia}=\begin{cases}+1 & \text{plate } i \text{ in the left half of merge } a,\\ -1 & \text{plate } i \text{ in the right half},\\ 0 & \text{plate } i \text{ not in merge } a.\end{cases}$$

These sign patterns are mutually orthogonal:

- Two merges with no plate in common give $\sum_i\varepsilon_{ia}\varepsilon_{ib}=0$ term by term.
- If merge $b$ lies inside merge $a$, it lies within one half of $a$. There $\varepsilon_{ia}$ is constant, while $\varepsilon_{ib}$ has equally many $+1$ and $-1$. The sum vanishes again.
- Each pattern is orthogonal to the constant pattern for the same reason, and $\sum_i\varepsilon_{ia}^2=2n_a$.

A bundle of $N$ plates contains $N/2+N/4+\dots+1=N-1$ merges. Together with the constant pattern this makes $N$ orthogonal patterns, hence a basis. Any set of deflections can be written in one way as

$$W_i(y)=f_0(y)+\sum_a\varepsilon_{ia}f_a(y).$$

Orthogonality removes all cross terms from the bending energy:

$$U_{\text{bend}}=\frac B2\left[N\int_0^L (f_0'')^2dy+\sum_a 2n_a\int_0^L (f_a'')^2dy\right].$$

The contact conditions separate as well. Plates $i$ and $i+1$ touch when they have closed the gap between them, that is, when $W_i-W_{i+1}=d$. Above the merge height $\ell_a$ this holds for all neighbours in merge $a$. The $j$-th plate of the left half and the $j$-th plate of the right half are $n_a$ places apart, so their deflections differ by $n_ad$. Summing over the $n_a$ such pairs gives

$$\sum_i\varepsilon_{ia}W_i=n_a\cdot n_ad .$$

By orthogonality the left side equals $2n_af_a$. Therefore

$$f_a(y)=\frac{n_ad}{2}\qquad\text{for } y\ge\ell_a .$$

Conversely, suppose this holds for merge $a$ and for every merge inside it. The functions of larger merges, and $f_0$, shift all plates of $a$ equally and leave their differences unchanged. The remaining functions have the values that belong to $W_i-W_{i+1}=d$, and the expansion is unique, so all these plates touch. The contact conditions are thus one separate condition on each $f_a$.

The function $f_0$ is subject to no contact condition, and its energy is least for $f_0=0$.

**Result of (a):** energy and constraints both split, so every merge can be treated by itself.

## (b) Bending energy of one merge

Consider a merge of two bundles of $n$ plates each, with merge height $\ell$. Its function $f$ meets four conditions:

$$f(0)=0,\quad f'(0)=0,\quad f(\ell)=\delta,\quad f'(\ell)=0,\qquad \delta=\frac{nd}{2}.$$

The first two express the clamp. The last one follows because $f$ is constant above $\ell$ and a jump in slope would cost infinite bending energy.

The cubic that meets these conditions is

$$f(y)=\delta\,S\!\left(\frac y\ell\right),\qquad S(u)=3u^2-2u^3\quad(0\le u\le1),$$

with $S(u)=1$ for $u>1$. To show that it has the least energy, add a variation $g$ for which $g$ and $g'$ vanish at both $0$ and $\ell$. Two integrations by parts give

$$\int_0^\ell f''g''\,dy=\big[f''g'-f'''g\big]_0^\ell+\int_0^\ell f''''g\,dy=0,$$

since the boundary terms vanish and a cubic has $f''''=0$. The variation therefore changes $\int (f'')^2dy$ by $\int (g'')^2dy\ge0$.

The required integral follows from $S''(u)=6-12u$:

$$\int_0^\ell (f'')^2dy=\frac{\delta^2}{\ell^3}\int_0^1(6-12u)^2du=\frac{12\,\delta^2}{\ell^3}.$$

With the weight $2n$ from part (a), the bending energy of the merge is

$$u_{\text{bend}}=\frac B2\cdot2n\cdot\frac{12}{\ell^3}\left(\frac{nd}{2}\right)^2=\frac{3n^3Bd^2}{\ell^3}.$$

The factor $n^3$ has two sources. The number of plates to be bent supplies one power of $n$, and the square of the distance to be closed supplies two.

**Check on the sum over merges.** Let all merges of an eight-plate bundle have the same height $\ell$. The tip deflections are then $(9-2i)d/2$ for $i=1,\dots,8$, and the sum of their squares is $42d^2$. Direct addition over plates gives

$$\frac B2\cdot\frac{12}{\ell^3}\cdot42d^2=\frac{252Bd^2}{\ell^3}.$$

The same bundle has four merges with $n=1$, two with $n=2$ and one with $n=4$. The merge formula gives

$$\frac{3Bd^2}{\ell^3}\,(4\cdot1+2\cdot8+1\cdot64)=\frac{252Bd^2}{\ell^3},$$

in agreement.

## (c) Length needed by a bundle

The merge brings two facing surfaces into contact with water over the length $L-\ell$. Wetting replaces a solid–vapour interface of energy $\gamma_{SV}$ by a solid–liquid interface of energy $\gamma_{SL}$. Young's law, $\gamma_{SV}-\gamma_{SL}=\gamma\cos\theta$, gives the energy gain per unit area of each face. For both faces together define

$$G=2\gamma\cos\theta>0 .$$

Measured from the state in which the two halves stand apart, unshifted and with dry facing surfaces, the energy of the merge is

$$u(\ell)=\frac{3n^3Bd^2}{\ell^3}-G(L-\ell).$$

The total energy of the bundle is the sum of such terms, one for each merge. Each merge height can therefore be varied separately:

$$\frac{du}{d\ell}=-\frac{9n^3Bd^2}{\ell^4}+G .$$

This derivative vanishes at

$$\ell^4=\frac{9n^3Bd^2}{G}.$$

It is negative below this height and positive above it, so the stationary point is a minimum. Call this height $L_N$, where $N=2n$. Two cases follow.

- If $L>L_N$, the contact runs from $L_N$ to the tips, and its length is $L-L_N$.
- If $L\le L_N$, then $du/d\ell<0$ for every $\ell<L$. The energy falls as the contact opens upwards, and the opening proceeds to the tips. No joined equilibrium exists.

Thus $L_N$ is the length that must be exceeded to join $N$ plates. For a pair, $n=1$ and

$$L_2=\left(\frac{9Bd^2}{2\gamma\cos\theta}\right)^{1/4}.$$

For the general merge, $n=N/2$ gives

$$\boxed{L_N=L_2\left(\frac N2\right)^{3/4}}$$

Doubling $N$ multiplies $L_N$ by $2^{3/4}>1$. Smaller merges therefore have lower merge heights, as premise 5 requires. If a bundle of $N$ plates can be joined, so can all the smaller bundles from which it is built.

## (d) Absence of overlap

The energy was minimised with the contact conditions alone. It remains to show that no plates pass through each other below the merge heights.

Take the two plates that face each other across the middle of a merge with halves of $n$ plates. Larger merges shift both equally. The merge itself closes the gap by $2\cdot(nd/2)\,S(y/L_{2n})$. In every smaller merge to which one of them belongs, the left plate is at the right-hand end and moves left, and the right plate is at the left-hand end and moves right. A smaller merge with halves of $m$ plates occurs once on each side and opens the gap by $md\,S(y/L_{2m})$ in total. The gap is therefore

$$g(y)=d\left[1-n\,S\!\left(\frac{y}{L_{2n}}\right)+\sum_{m=1,2,4,\dots,n/2}m\,S\!\left(\frac{y}{L_{2m}}\right)\right],$$

where the sum is empty for $n=1$.

The function $S$ does not decrease, and $L_{2m}<L_{2n}$. Each $S$ in the sum is thus at least $S(y/L_{2n})$. Since $1+2+4+\dots+n/2=n-1$,

$$g(y)\ge d\left[1-n\,S\!\left(\frac{y}{L_{2n}}\right)+(n-1)\,S\!\left(\frac{y}{L_{2n}}\right)\right]=d\left[1-S\!\left(\frac{y}{L_{2n}}\right)\right]\ge0 .$$

The gap is positive below the merge height, and the solution is admissible.

## (e) Largest bundle

A bundle of $N$ plates needs $L>L_N$:

$$L>L_2\left(\frac N2\right)^{3/4}.$$

Both sides are positive. Raising them to the power $4/3$ and solving for $N$ gives

$$\boxed{N<N^*=2\left(\frac{L}{L_2}\right)^{4/3}}$$

In terms of the original quantities,

$$N^*=2L^{4/3}\left(\frac{2\gamma\cos\theta}{9Bd^2}\right)^{1/3}.$$

Bundle sizes are powers of two. The largest bundle is therefore the largest power of two below $N^*$, provided that $L>L_2$. For $L\le L_2$ not even a pair stays joined.

The continuous bound $N^*$ exceeds the largest bundle by a factor of at most 2, because the next power of two is at or above $N^*$.

## (f) When a merge lowers the energy

Part (c) decides whether a joined equilibrium exists. Whether it lies below the separated state is a further question. At $\ell=L_N$ the equilibrium condition reads $9n^3Bd^2=G L_N^4$, so the bending energy is

$$\frac{3n^3Bd^2}{L_N^3}=\frac{G L_N}{3}.$$

Insertion into $u(\ell)$ gives

$$u(L_N)=\frac{G L_N}{3}-G(L-L_N)=G\left(\frac{4L_N}{3}-L\right).$$

The merge lowers the energy if $L>\tfrac43L_N$. For $L_N<L<\tfrac43L_N$ the joined state is a local minimum with a higher energy than the separated state. Replacing $L$ by $3L/4$ in part (e) gives the corresponding bound:

$$N<2\left(\frac{3L}{4L_2}\right)^{4/3}.$$

It has the same exponent as $N^*$ and a smaller prefactor.

## (g) Numerical illustration: tall resist lines in water

The model row has lines of thickness $t=$ 40 nm and height $L=$ 700 nm, with gaps $d=$ 20 nm. The material parameters are assumed: a plane-strain modulus $E'=$ 3 GPa for the resist, a surface tension $\gamma=$ 0.07 N/m for the water, and a contact angle with $\cos\theta=$ 0.5. The results below are those of this model.

**Stiffness and wetting gain.** The bending stiffness is $B=E't^3/12=$ 1.60 × 10⁻¹⁴ N m. The wetting gain is $G=2\gamma\cos\theta=$ 0.0700 N/m.

**Pair length.** The formula of part (c) gives $L_2=$ 169 nm.

**Bound on the bundle.** The height ratio is $L/L_2=$ 4.13, and hence $N^*=2(L/L_2)^{4/3}=$ 13.3. The largest power of two below this value is 8.

The stages of clustering are as follows.

| $N$ | Length needed $L_N$ (nm) | Contact length $L-L_N$ (nm) | Energy of the merge $u(L_N)$ (J/m) |
|---|---|---|---|
| 2 | 169 | 531 | −3.32 × 10⁻⁸ |
| 4 | 285 | 415 | −2.24 × 10⁻⁸ |
| 8 | 479 | 221 | −4.29 × 10⁻⁹ |
| 16 | 806 | not joined | none |

The energies in the table are negative, so each merge up to 8 lines also lowers the energy. A bundle of 16 would need lines taller than those of the model.

**Check of small slopes.** The greatest value of $S'(u)$ is $3/2$, at $u=1/2$. A merge with halves of $n$ plates therefore contributes a slope of at most $3nd/(4L_{2n})$. Adding the maxima for $n=1,2,4$ bounds the slope of every plate in the bundle of 8 by 0.319. The square of the slope, which premise 2 drops beside 1 in the curvature, is below $1/9$.

**Consequence for prevention.** Part (c) gives $L_N^4\propto1/(\gamma\cos\theta)$ at fixed geometry and stiffness. A bundle of $N$ lines is excluded when $\gamma\cos\theta$ is reduced to at most $(L_N/L)^4$ times its original value. For the model lines this factor is 0.219 to exclude bundles of 8, and 0.00343 to exclude even pairs.

**Answer:** the model lines form bundles of at most 8.